# Kinetic-Energy Orderings for Position-Dependent Mass and Their Abrupt-Junction Limits: a program that tests the result

```python
"""Kinetic-energy orderings for a position-dependent mass m(x).

Result under test (atomic units):
  T = -(1/4)[m^al d m^be d m^ga + m^ga d m^be d m^al], al+be+ga = -1,
is symmetric for all real al, ga and equals -(1/2) d (1/m) d + U with
  U = [(al+ga+2 al ga) u'^2 - (al+ga) u''] / (4m),  u = ln m.
When a mass step becomes abrupt, al = ga gives a finite limit independent
of the profile. For al != ga a level falls as -1/width^2 and transmission
vanishes, except for profiles with a zero-energy resonance.
Symbols: a = (al+ga)/2, b = -1-2a, f = m^a psi, g = m^b f'.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants, e, k as k_boltz, epsilon_0
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

HA = physical_constants["Hartree energy in eV"][0]
NM = 1e-9 / physical_constants["Bohr radius"][0]      # bohr per nm
BDD, ZK, GW, LK = (0., 0.), (-.5, -.5), (-1., 0.), (0., -.5)
NAMES = {BDD: "BenDaniel-Duke", ZK: "Zhu-Kroemer",
         GW: "Gora-Williams", LK: "Li-Kuhn"}


def kinetic_tridiagonal(x, mass, al, ga):
    """Discretize (1/2) int m^be (m^al psi)' (m^ga psi)' dx, psi=0 at ends."""
    h = np.diff(x)
    mn, mc = mass(x), mass((x[1:] + x[:-1]) / 2)
    c = mc ** (-1 - al - ga) / h
    diag = 0.5 * mn[1:-1] ** (al + ga) * (c[:-1] + c[1:])
    left, right = mn[1:-2], mn[2:-1]
    off = -0.25 * c[1:-1] * (left**al * right**ga + left**ga * right**al)
    weight = (h[:-1] + h[1:]) / 2
    return diag / weight, off / np.sqrt(weight[:-1] * weight[1:])


def levels(x, mass, potential, order, count=1):
    d, o = kinetic_tridiagonal(x, mass, *order)
    return eigh_tridiagonal(d + potential(x[1:-1]), o, eigvals_only=True,
                            select="i", select_range=(0, count - 1))


# --- operator identity, with symbolic exponents and arbitrary mass ---
X, AL, GA = sp.symbols("x alpha gamma", real=True)
u_s, psi_s = sp.Function("u")(X), sp.Function("psi")(X)


def von_roos(u, psi, al, ga):
    def one(p, q):
        inner = sp.diff(sp.exp(q * u) * psi, X)
        return sp.exp(p*u) * sp.diff(sp.exp((-1-p-q)*u) * inner, X)
    return -(one(al, ga) + one(ga, al)) / 4


du, ddu = sp.diff(u_s, X), sp.diff(u_s, X, 2)
U_s = sp.exp(-u_s) * ((AL + GA + 2*AL*GA)*du**2 - (AL + GA)*ddu) / 4
bdd_s = -sp.diff(sp.exp(-u_s) * sp.diff(psi_s, X), X) / 2
full_s = von_roos(u_s, psi_s, AL, GA)
assert sp.simplify(sp.expand((full_s - bdd_s - U_s*psi_s)*sp.exp(u_s))) == 0
mean = (AL + GA) / 2
attraction = -(AL - GA)**2 * du**2 * sp.exp(-u_s) / 8
rest = full_s - von_roos(u_s, psi_s, mean, mean) - attraction * psi_s
assert sp.simplify(sp.expand(rest * sp.exp(u_s))) == 0

# --- symmetry by quadrature, and an ordering that is not symmetric ---
u_c = sp.Rational(7, 10) * sp.tanh(X)
p1, p2 = sp.exp(-X**2), sp.exp(-(X - sp.Rational(1, 2))**2 / 2)
grid = np.linspace(-9, 9, 4001)


def integral(expr):
    return np.sum(sp.lambdify(X, expr, "numpy")(grid)) * (grid[1] - grid[0])


exps = (sp.Rational(-3, 10), sp.Rational(9, 10))
sym_gap = integral(p1 * von_roos(u_c, p2, *exps)
                   - p2 * von_roos(u_c, p1, *exps))
bad_gap = integral(-sp.exp(-u_c)/2 * (p1*sp.diff(p2, X, 2)
                                      - p2*sp.diff(p1, X, 2)))
assert abs(sym_gap) < 1e-9 and abs(bad_gap) > 1e-3
print(f"symmetry defect, von Roos: {abs(sym_gap):.1e} hartree")
print(f"symmetry defect, -(1/2m)d^2: {abs(bad_gap):.4f} hartree")

# --- smooth mass in a hard box: definition against effective potential ---
L4 = np.log(4.0)
xs = np.linspace(-5, 5, 4001)


def smooth_mass(x):
    return np.exp(L4 * (1 + np.tanh(x)) / 2)


def effective_potential(x, al, ga):
    sech2 = 1 / np.cosh(x)**2
    u1, u2 = L4 * sech2 / 2, -L4 * sech2 * np.tanh(x)
    return ((al+ga+2*al*ga)*u1**2 - (al+ga)*u2) / (4*smooth_mass(x))


print("Box of 10 bohr, mass 1 to 4, tanh step: ground level")
box_levels = []
for order in (BDD, ZK, GW, LK):
    direct = levels(xs, smooth_mass, lambda x: 0*x, order, 3)
    derived = levels(xs, smooth_mass,
                     lambda x: effective_potential(x, *order), BDD, 3)
    assert np.max(abs(direct - derived)) < 1e-5
    box_levels.append(direct[0])
    print(f"  {NAMES[order]}: {direct[0]:.6f} hartree")
assert min(abs(np.array(box_levels[1:]) - box_levels[0])) > 1e-4


# --- scattering at a mass step, straight from the discretized definition ---
def ramp(s):
    return s


def soft(s):
    return s - np.sin(2*np.pi*s) / (2*np.pi)


def transmission(shape, log_ratio, w, energy, v2, order, n=4096):
    """Left mass 1, right mass exp(log_ratio), right potential v2."""
    h = w / n
    x = np.arange(-3, n + 4) * h

    def mass(y):
        return np.exp(log_ratio * shape(np.clip(y / w, 0, 1)))
    d, o = kinetic_tridiagonal(x, mass, *order)
    d = d + v2 * np.clip(x[1:-1] / w, 0, 1) - energy
    m2 = np.exp(log_ratio)
    th1 = 2 * np.arcsin(h * np.sqrt(energy / 2))
    th2 = 2 * np.arcsin(h * np.sqrt(m2 * (energy - v2) / 2))
    after, here = np.exp(1j * th2), 1.0 + 0j
    for i in range(len(d) - 2, 0, -1):
        after, here = here, -(d[i]*here + o[i]*after) / o[i-1]
    incoming = (after - here*np.exp(-1j*th1)) / (2j*np.sin(th1))
    return np.sin(th2) / m2 / np.sin(th1) / abs(incoming)**2


def junction_matrix(w, m1, m2, al, ga):
    """Zero-energy map of (f, g) across an exponential mass ramp."""
    L, b, delta = np.log(m2/m1), -1 - al - ga, al - ga
    rho = np.sqrt(complex((1 + 2*al)*(1 + 2*ga))) / 2
    s = L if abs(rho) < 1e-12 else (np.sinh(rho*L)/rho).real
    c = np.cosh(rho*L).real
    return np.array([
        [np.exp(-b*L/2)*(c + b*s/2), w/L*(m1*m2)**(-b/2)*s],
        [-delta**2*L/(4*w)*(m1*m2)**(b/2)*s, np.exp(b*L/2)*(c - b*s/2)]])


def flux_formula(M, q1, q2):
    return 4*q1*q2 / ((q1*M[1, 1] + q2*M[0, 0])**2
                      + (M[1, 0] - q1*q2*M[0, 1])**2)


E_in, V_right = 0.5, 0.3
k1, k2 = np.sqrt(2*E_in), np.sqrt(2*4*(E_in - V_right))
print(f"Scattering: masses 1, 4; E={E_in}, right V={V_right} hartree")
print(f"  k1={k1:.4f}, k2={k2:.4f} 1/bohr")
for order in (BDD, ZK):
    q2 = 4.0**(-1 - sum(order)) * k2
    abrupt = 4*k1*q2 / (k1 + q2)**2
    for shape in (ramp, soft):
        t = transmission(shape, L4, 2.0**-10, E_in, V_right, order)
        assert abs(t - abrupt) < 1e-4
    print(f"  {NAMES[order]}: abrupt transmission {abrupt:.5f}")
gw_t = []
for power in (7, 10):
    w = 2.0**-power
    t = transmission(ramp, L4, w, E_in, V_right, GW)
    q2 = 4.0**(-1 - sum(GW)) * k2
    pred = flux_formula(junction_matrix(w, 1., 4., *GW), k1, q2)
    assert abs(t/pred - 1) < 0.01
    gw_t.append(t)
    print(f"  Gora-Williams, w=1/{2**power} bohr: {t:.3e}"
          f" (formula {pred:.3e})")
assert abs(gw_t[0]/gw_t[1]/64 - 1) < 0.02
t_soft = transmission(soft, L4, 2.0**-10, E_in, V_right, GW)
assert gw_t[1] / t_soft > 1.5
print(f"  same w=1/1024 bohr, softer profile: {t_soft:.3e}")

# exceptional profile: (1+2al)(1+2ga) = -9, so the resonance is at L = 2pi/3
L_res = 2*np.pi/3
k2r = np.sqrt(2*np.exp(L_res)*(E_in - V_right))
t_res = transmission(ramp, L_res, 2.0**-9, E_in, V_right, (1., -2.))
res_formula = 4*k1*k2r / (k1 + k2r)**2
assert abs(t_res - res_formula) < 1e-3
print(f"Resonant ramp, alpha=1, gamma=-2, m2/m1={np.exp(L_res):.4f}:")
print(f"  transmission {t_res:.5f} (formula {res_formula:.5f})")

# --- a free junction binds whenever the outer exponents differ ---
w, taper = 0.1, 5.0
xb = np.linspace(-30, 30, 24001)


def step_mass(x):
    return np.exp(L4 * np.clip(x/w + 0.5, 0, 1))


bound = levels(xb, step_mass, lambda x: 0*x, LK)[0]
equal = levels(xb, step_mass, lambda x: 0*x, (-.25, -.25))[0]
xl = (np.arange(2000) + 0.5) * w/2000 - w/2
b_lk, a_lk = -0.5, -0.25
numer = (1 + 4**b_lk)/(2*taper) - 0.25/8*np.mean(
    step_mass(xl)**b_lk)*L4**2/w
denom = (1 + 4**(-2*a_lk))*taper/3 + w*np.mean(step_mass(xl)**(-2*a_lk))
trial = numer / denom
assert bound < trial < 0 < equal
print(f"Free junction, w={w} bohr, Li-Kuhn: {bound:.5f} hartree")
print(f"  trial bound, taper {taper:.0f} bohr: {trial:.5f} hartree")

# --- two-band model, uniform coupling: elimination gives BenDaniel-Duke ---
N, period = 201, 40.0
xf = (np.arange(N) - N//2) * period/N
wave = 2*np.pi*np.fft.fftfreq(N, period/N)
P = np.fft.ifft(wave[:, None]*np.fft.fft(np.eye(N), axis=0), axis=0)


def band_c(x):
    return 1 + 0.6*(1 - np.exp(-(x/3)**2))


def band_v(x):
    return -1 - 0.6*(1 - np.exp(-(x/3)**2))


H = np.block([[np.diag(band_c(xf)), P], [P, np.diag(band_v(xf))]])
two_band = min(v for v in np.linalg.eigvalsh(H) if v > 0)
xt = np.linspace(-20, 20, 6001)
reduced = {o: levels(xt, lambda x: (two_band - band_v(x))/2, band_c, o)[0]
           for o in (BDD, ZK)}
assert abs(reduced[BDD] - two_band) < 2e-5
assert abs(reduced[ZK] - two_band) > 1e-3
print(f"Two-band conduction level: {two_band:.6f} hartree")
for o in (BDD, ZK):
    print(f"  reduced, {NAMES[o]}: {reduced[o]:.6f} hartree")

# --- quantum well with rough GaAs/AlGaAs-like parameters ---
MW, MB, V_EV, WIDTH = 0.067, 0.092, 0.23, 6.0
GAP_W, GAP_B, MONO, TEMP = 1.42, 1.80, 0.283, 300.0
V0, R = V_EV/HA, WIDTH*NM/2


def abrupt_level(order, width=WIDTH, v=V_EV, mw=MW, mb=MB, bands=False):
    """Ground level in meV; bands=True uses energy-dependent masses."""
    b, r, vh = -1 - sum(order), width*NM/2, v/HA

    def mismatch(en):
        m1 = mw*(1 + en*HA/GAP_W) if bands else mw
        m2 = mb*(1 - (vh - en)*HA/GAP_B) if bands else mb
        k, kap = np.sqrt(2*m1*en), np.sqrt(2*m2*(vh - en))
        return m1**b*k*np.sin(k*r) - m2**b*kap*np.cos(k*r)
    top = min(vh, np.pi**2/(8*mw*r*r))
    return brentq(mismatch, 1e-9, top*(1 - 1e-12), xtol=1e-14)*HA*1e3


def spread(length, h0):
    steps = [h0]
    while sum(steps) < length:
        steps.append(min(steps[-1]*1.03, 0.3))
    return np.cumsum(steps) * length/sum(steps)


def graded_levels(w_nm, order, count=1):
    w = w_nm*NM
    inner = (R - w/2) - spread(R - w/2, w/40)[::-1]
    inner[0] = 0.0
    layer = R + w*np.arange(-20, 21)/40
    outer = R + w/2 + spread(20*NM, w/40)
    half = np.concatenate([inner, layer, outer])
    x = np.concatenate([-half[:0:-1], half])

    def mass(y):
        return MW*(MB/MW)**np.clip((abs(y) - R)/w + 0.5, 0, 1)

    def pot(y):
        dist = abs(y) - R
        return V0*np.where(abs(dist) < 1e-9, 0.5, dist > 0)
    return levels(x, mass, pot, order, count)*HA*1e3


print(f"Well {WIDTH} nm, masses {MW}, {MB}, offset {V_EV} eV")
ab = {o: abrupt_level(o) for o in (BDD, ZK)}
for o in (BDD, ZK):
    print(f"  abrupt {NAMES[o]}: {ab[o]:.3f} meV")
print(f"  ordering shift: {ab[ZK]-ab[BDD]:+.3f} meV")
print("Graded mass, lowest level (meV): w/nm, BDD, ZK, Gora-Williams")
for w_nm in (1.0, 0.3, 0.1, 0.01, 0.001):
    row = [graded_levels(w_nm, o)[0] for o in (BDD, ZK, GW)]
    print(f"  {w_nm:5.3f} {row[0]:9.3f} {row[1]:9.3f} {row[2]:11.2f}")
assert abs(row[0] - ab[BDD]) < 0.02 and abs(row[1] - ab[ZK]) < 0.02
deep, _, third = graded_levels(0.001, GW, 3)
deeper = graded_levels(0.0003, GW)[0]
assert abs(deeper/deep*(0.0003/0.001)**2 - 1) < 0.02
hard = np.pi**2/(8*MW*R*R)*HA*1e3
M = junction_matrix(0.001*NM, MW, MB, *GW)


def junction_mismatch(mev):
    en, b = mev/1e3/HA, -1 - sum(GW)
    k, r = np.sqrt(complex(2*MW*en)), R - 0.001*NM/2
    f1, g1 = np.cos(k*r).real, -(MW**b*k*np.sin(k*r)).real
    f2, g2 = M @ np.array([f1, g1])
    return g2 + MB**b*np.sqrt(2*MB*(V0 - en))*f2


deep_formula = brentq(junction_mismatch, 1.5*deep, 0.5*deep)
third_formula = brentq(junction_mismatch, hard, 1.2*hard)
assert abs(deep_formula/deep - 1) < 0.03
assert abs(third_formula/third - 1) < 0.003
print("Gora-Williams at w=0.001 nm, matrix and junction formula:")
print(f"  collapsed level {deep/1e3:.3f}, {deep_formula/1e3:.3f} eV")
print(f"  third level {third:.2f}, {third_formula:.2f} meV")
print(f"  hard-wall level {hard:.2f} meV")
print(f"  lowest level at w=0.0003 nm: {deeper/1e3:.2f} eV")

# --- some effects neglected by the well model, for the same numbers ---
# Nonparabolicity keeps BenDaniel-Duke matching, the in-plane term assumes
# parabolic bands, and band bending is for a uniform, symmetric charge.
# Exchange and exciton binding are not included.
kT = k_boltz*TEMP/e
base = ab[BDD]
sizes = [
    ("nonparabolicity", abrupt_level(BDD, bands=True) - base),
    (f"width +{MONO} nm", abrupt_level(BDD, width=WIDTH+MONO) - base),
    ("offset +0.02 eV", abrupt_level(BDD, v=V_EV+0.02) - base),
    ("in-plane energy kT", abrupt_level(BDD, v=V_EV-kT*(1-MW/MB)) - base),
    ("both masses -5%", abrupt_level(BDD, mw=.95*MW, mb=.95*MB) - base)]
print(f"Neglected effects (gaps {GAP_W}, {GAP_B} eV; {TEMP:.0f} K):")
for label, shift in sizes:
    print(f"  {label}: {shift:+.2f} meV")
sheet, eps_r = 1e11, 13.0
bend = e*sheet*1e4*WIDTH*1e-9/(8*eps_r*epsilon_0)*1e3
print(f"  band bending, {sheet:.0e} cm^-2, eps {eps_r:.0f}: {bend:.2f} meV")
print(f"  kT={kT*1e3:.2f} meV, (V-E)/kT={(V_EV-base/1e3)/kT:.2f}")
print("tests ok")
```

Printed output:

```
symmetry defect, von Roos: 3.2e-17 hartree
symmetry defect, -(1/2m)d^2: 0.1697 hartree
Box of 10 bohr, mass 1 to 4, tanh step: ground level
  BenDaniel-Duke: 0.026343 hartree
  Zhu-Kroemer: 0.019825 hartree
  Gora-Williams: 0.013792 hartree
  Li-Kuhn: 0.020905 hartree
Scattering: masses 1, 4; E=0.5, right V=0.3 hartree
  k1=1.0000, k2=1.2649 1/bohr
  BenDaniel-Duke: abrupt transmission 0.73013
  Zhu-Kroemer: abrupt transmission 0.98632
  Gora-Williams, w=1/128 bohr: 1.572e-03 (formula 1.572e-03)
  Gora-Williams, w=1/1024 bohr: 2.460e-05 (formula 2.460e-05)
  same w=1/1024 bohr, softer profile: 1.044e-05
Resonant ramp, alpha=1, gamma=-2, m2/m1=8.1205:
  transmission 0.91803 (formula 0.91804)
Free junction, w=0.1 bohr, Li-Kuhn: -0.09027 hartree
  trial bound, taper 5 bohr: -0.05505 hartree
Two-band conduction level: 1.150506 hartree
  reduced, BenDaniel-Duke: 1.150506 hartree
  reduced, Zhu-Kroemer: 1.158515 hartree
Well 6.0 nm, masses 0.067, 0.092, offset 0.23 eV
  abrupt BenDaniel-Duke: 59.121 meV
  abrupt Zhu-Kroemer: 70.366 meV
  ordering shift: +11.245 meV
Graded mass, lowest level (meV): w/nm, BDD, ZK, Gora-Williams
  1.000    59.177    69.303       67.75
  0.300    59.158    70.032       64.89
  0.100    59.136    70.253       53.30
  0.010    59.123    70.355     -638.16
  0.001    59.121    70.366   -75424.57
Gora-Williams at w=0.001 nm, matrix and junction formula:
  collapsed level -75.425, -76.384 eV
  third level 160.21, 160.21 meV
  hard-wall level 155.90 meV
  lowest level at w=0.0003 nm: -839.30 eV
Neglected effects (gaps 1.42, 1.8 eV; 300 K):
  nonparabolicity: +0.90 meV
  width +0.283 nm: -3.24 meV
  offset +0.02 eV: +1.95 meV
  in-plane energy kT: -0.72 meV
  both masses -5%: +1.86 meV
  band bending, 1e+11 cm^-2, eps 13: 1.04 meV
  kT=25.85 meV, (V-E)/kT=6.61
tests ok
```
